# Why surface dimers imprint rows of CuPt order in GaInP: verification in Python

```python
"""
Result under test: surface dimers strain fourth-layer cation sites, so that
small Ga prefers site A (beneath a dimer) and large In site B (between dimers).
D = E(In on A, Ga on B) - E(Ga on A, In on B), per pair of sites.
eta = In fraction on B - In fraction on A = tanh(D/4kT) for a large layer
of independent sites at half filling; one locked pair gives tanh(D/2kT).
Energy model: Keating bonds and angles. Size label sigma: In +1, Ga -1,
average cation 0. h = derivative of relaxed energy with respect to sigma.
Coordinates: x along [1-10], y along [110], z outward. Units: eV, angstrom.
Parameters are rough, GaInP-like values, not fitted or measured results.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.sparse import csr_matrix
from scipy.special import gammaln

A_GAP, A_INP = 5.45, 5.87
LATTICE = (A_GAP + A_INP) / 2
ROW = LATTICE / np.sqrt(2)
D_MEAN = np.sqrt(3) * LATTICE / 4
D_HALF = np.sqrt(3) * (A_INP - A_GAP) / 8
ALPHA, BETA = 2.8, 0.5
ALPHA_DIMER, D_DIMER = 4.0, 2.2
TEMPERATURE = 900.0
K_EV = const.k / const.e
KT = K_EV * TEMPERATURE
OFFSETS = [(0, 0), (0, 0.5), (0.5, 0.5), (0.5, 0)]


class Slab:
    """Periodic (001) slab; its two lowest atomic layers are held fixed."""

    def __init__(self, nx, ny, layers=12, dimer=D_DIMER, broken=(),
                 dimer_angles=True):
        self.nx, self.ny = nx, ny
        self.pos = np.array([
            [(i + OFFSETS[L % 4][0]) * ROW,
             (j + OFFSETS[L % 4][1]) * ROW, -L * LATTICE / 4]
            for L in range(layers) for i in range(nx) for j in range(ny)])
        self.n = len(self.pos)
        self.nfree = (layers - 2) * nx * ny
        first, second, shift, cation, base, stiff = [], [], [], [], [], []
        for L in range(layers - 1):
            ox, oy = OFFSETS[L % 4]
            px, py = OFFSETS[(L + 1) % 4]
            for i in range(nx):
                for j in range(ny):
                    for step in (-0.5, 0.5):
                        tx = i + ox + (step if L % 2 else 0)
                        ty = j + oy + (0 if L % 2 else step)
                        p = self.index(L, i, j)
                        q = self.index(L + 1, round(tx - px), round(ty - py))
                        target = np.array([tx * ROW, ty * ROW,
                                           -(L + 1) * LATTICE / 4])
                        first.append(p)
                        second.append(q)
                        shift.append(target - self.pos[q])
                        cation.append(p if L % 2 else q)
                        base.append(D_MEAN)
                        stiff.append(ALPHA)
        self.ordinary = len(first)
        self.dimer_length = dimer
        if dimer is not None:
            for i in range(0, nx, 2):
                for j in range(ny):
                    if (i, j) in broken:
                        continue
                    p, q = self.index(0, i, j), self.index(0, i + 1, j)
                    first.append(p)
                    second.append(q)
                    shift.append(np.zeros(3))
                    cation.append(p)  # an anion label: sigma is always zero
                    base.append(dimer)
                    stiff.append(ALPHA_DIMER)
        self.first, self.second = np.array(first), np.array(second)
        self.shift, self.cation = np.array(shift), np.array(cation)
        self.base, self.stiff = np.array(base), np.array(stiff)
        nb = len(first)
        rows = np.r_[np.arange(nb), np.arange(nb)]
        self.diff = csr_matrix((np.r_[np.ones(nb), -np.ones(nb)],
                                (rows, np.r_[self.second, self.first])),
                               shape=(nb, self.n))
        around = [[] for _ in range(self.n)]
        for b in range(nb):
            around[first[b]].append((b, 1.0))
            around[second[b]].append((b, -1.0))
        angles = []
        for atom, bonds in enumerate(around):
            for (b, s), (c, t) in combinations(bonds, 2):
                if dimer_angles or max(b, c) < self.ordinary:
                    angles.append((b, s, c, t, atom))
        table = np.array(angles)
        self.b1, self.b2 = table[:, 0].astype(int), table[:, 2].astype(int)
        self.s1, self.s2 = table[:, 1], table[:, 3]
        self.center = table[:, 4].astype(int)
        na = len(table)
        self.add1 = csr_matrix((self.s1, (self.b1, np.arange(na))),
                               shape=(nb, na))
        self.add2 = csr_matrix((self.s2, (self.b2, np.arange(na))),
                               shape=(nb, na))

    def index(self, layer, i, j):
        return (layer * self.nx + i % self.nx) * self.ny + j % self.ny

    def geometry(self, x, sigma, scale=1.0):
        d = self.base + D_HALF * sigma[self.cation]
        r = self.diff @ x + self.shift * scale
        stretch = np.sum(r * r, axis=1) - d * d
        product = d[self.b1] * d[self.b2]
        v1 = r[self.b1] * self.s1[:, None]
        v2 = r[self.b2] * self.s2[:, None]
        bend = np.sum(v1 * v2, axis=1) + product / 3
        return d, r, stretch, product, v1, v2, bend

    def energy_gradient(self, x, sigma, scale=1.0):
        d, r, stretch, product, v1, v2, bend = self.geometry(x, sigma, scale)
        energy = np.sum(3 * self.stiff * stretch**2 / (8 * d * d))
        energy += np.sum(3 * BETA * bend**2 / (8 * product))
        force = (1.5 * self.stiff * stretch / d**2)[:, None] * r
        weight = (0.75 * BETA * bend / product)[:, None]
        force += self.add1 @ (weight * v2) + self.add2 @ (weight * v1)
        return energy, self.diff.T @ force

    def size_field(self, x, sigma):
        """Return bond and angle parts of h, and angle energy at each atom."""
        d, r, stretch, product, v1, v2, bend = self.geometry(x, sigma)
        bond = -1.5 * self.stiff * stretch / d
        bond -= 0.75 * self.stiff * stretch**2 / d**3
        slope = 3 * BETA / 8 * (2 * bend / (3 * product)
                                - bend**2 / product**2)
        angle = np.bincount(self.b1, slope * d[self.b2], len(d))
        angle += np.bincount(self.b2, slope * d[self.b1], len(d))
        h_bond = D_HALF * np.bincount(self.cation, bond, self.n)
        h_angle = D_HALF * np.bincount(self.cation, angle, self.n)
        local = np.bincount(self.center, 3 * BETA * bend**2 / (8 * product),
                            self.n)
        return h_bond, h_angle, local

    def hessian(self, x, sigma):
        size, step = 3 * self.nfree, 1e-4
        matrix = np.empty((size, size))
        for m in range(size):
            trial = x.copy()
            trial[m // 3, m % 3] += step
            plus = self.energy_gradient(trial, sigma)[1][:self.nfree].ravel()
            trial[m // 3, m % 3] -= 2 * step
            minus = self.energy_gradient(trial, sigma)[1][:self.nfree].ravel()
            matrix[:, m] = (plus - minus) / (2 * step)
        return (matrix + matrix.T) / 2

    def relax(self, sigma, start=None, inverse=None):
        x = self.pos.copy() if start is None else start.copy()
        if start is None:
            for b in range(self.ordinary, len(self.base)):
                move = 0.45 * (ROW - self.dimer_length)
                x[self.first[b], 0] += move
                x[self.second[b], 0] -= move

            def objective(free):
                trial = x.copy()
                trial[:self.nfree] = free.reshape(-1, 3)
                e, g = self.energy_gradient(trial, sigma)
                return e, g[:self.nfree].ravel()

            found = minimize(objective, x[:self.nfree].ravel(), jac=True,
                             method="L-BFGS-B",
                             options={"maxiter": 3000, "gtol": 1e-5})
            x[:self.nfree] = found.x.reshape(-1, 3)
        for iteration in range(160):
            energy, gradient = self.energy_gradient(x, sigma)
            g = gradient[:self.nfree].ravel()
            if np.max(np.abs(g)) < 1e-8:
                return energy, x
            if inverse is None or iteration % 20 == 19:
                inverse = np.linalg.inv(self.hessian(x, sigma))
            x[:self.nfree] -= (inverse @ g).reshape(-1, 3)
        raise RuntimeError("relaxation did not converge")


def relaxed_exchange(slab, start, amount=1.0):
    energies = []
    for sign in (1, -1):
        sigma = np.zeros(slab.n)
        sigma[slab.index(3, 0, 0)] = sign * amount
        sigma[slab.index(3, 1, 0)] = -sign * amount
        energies.append(slab.relax(sigma, start)[0])
    return energies[0] - energies[1]


def canonical_order(pairs, exchange, thermal):
    n = np.arange(pairs + 1)
    log_weight = 2 * (gammaln(pairs + 1) - gammaln(n + 1)
                      - gammaln(pairs - n + 1)) - n * exchange / thermal
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(weight * (1 - 2 * n / pairs)) / weight.sum()


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# Bulk elasticity: subtract two slabs to remove their common surfaces.
thin, thick = Slab(2, 1, 12, None), Slab(2, 1, 16, None)
strain, density = 1e-3, 0.0
for e in (-strain, strain):
    density += (thick.energy_gradient(thick.pos * (1 + e),
                np.zeros(thick.n), 1 + e)[0]
                - thin.energy_gradient(thin.pos * (1 + e),
                np.zeros(thin.n), 1 + e)[0]) / LATTICE**3
bulk_numeric = density / (9 * strain**2)
bulk_formula = np.sqrt(3) * (3 * ALPHA + BETA) / (12 * D_MEAN)
assert abs(bulk_numeric / bulk_formula - 1) < 1e-4

# Dimerized surface, analytic size derivative and fully relaxed exchange.
small = Slab(2, 1)
zero = np.zeros(small.n)
_, x_small = small.relax(zero)
assert np.linalg.eigvalsh(small.hessian(x_small, zero))[0] > 0
rng = np.random.default_rng(4)
direction = rng.normal(size=x_small.shape)
trial = x_small + 0.01 * direction
numeric = (small.energy_gradient(trial + 1e-5 * direction, zero)[0]
           - small.energy_gradient(trial - 1e-5 * direction, zero)[0]) / 2e-5
analytic = np.sum(small.energy_gradient(trial, zero)[1] * direction)
assert abs(numeric - analytic) < 1e-5 * max(1, abs(analytic))
site_a, site_b = small.index(3, 0, 0), small.index(3, 1, 0)
h_bond, h_angle, angle_energy = small.size_field(x_small, zero)
h_small = h_bond + h_angle
D_linear = 2 * (h_small[site_a] - h_small[site_b])
D_bond = 2 * (h_bond[site_a] - h_bond[site_b])
D_angle = 2 * (h_angle[site_a] - h_angle[site_b])
D_tenth = relaxed_exchange(small, x_small, 0.1)
D = relaxed_exchange(small, x_small)
assert abs(D_tenth / (0.1 * D_linear) - 1) < 3e-3
assert D > 0 and abs(D / D_linear - 1) < 0.15
lengths = np.linalg.norm(small.geometry(x_small, zero)[1], axis=1)
length_a = lengths[small.cation == site_a].mean()
length_b = lengths[small.cation == site_b].mean()
assert length_a < D_MEAN < length_b

# Cause, thickness and depth tests.
D_no_dimer = relaxed_exchange(thin, thin.pos)
long_dimer = Slab(2, 1, dimer=3.1)
_, x_long = long_dimer.relax(zero)
D_long = relaxed_exchange(long_dimer, x_long)
assert abs(D_no_dimer) < 1e-8 and D_long < D
deep = Slab(2, 1, 16)
_, x_deep = deep.relax(np.zeros(deep.n))
D_deep = relaxed_exchange(deep, x_deep)
assert abs(D_deep / D - 1) < 0.02
h_deep = sum(deep.size_field(x_deep, np.zeros(deep.n))[:2])
depth = {L + 1: 2 * (h_deep[deep.index(L, 0, 0)]
                     - h_deep[deep.index(L, 1, 0)]) for L in (1, 3, 5, 7)}
assert abs(depth[2]) < 1e-6 and abs(depth[6]) < 1e-6
assert abs(depth[8]) < abs(depth[4])

# Independent-site statistics from explicit canonical sums.
eta = np.tanh(D / (4 * KT))
eta_pair = np.tanh(D / (2 * KT))
eta_many = canonical_order(4000, D, KT)
assert abs(canonical_order(1, D, KT) - eta_pair) < 1e-12
assert abs(eta_many - eta) < 1e-3

# Eight-site layer: pair couplings and all half-filled arrangements.
big = Slab(4, 2)
vacant = np.zeros(big.n)
_, x_big = big.relax(vacant)
hessian_big = big.hessian(x_big, vacant)
assert np.linalg.eigvalsh(hessian_big)[0] > 0
inverse_big = np.linalg.inv(hessian_big)
sites = np.array([big.index(3, i, j) for i in range(4) for j in range(2)])
is_a = np.array([i % 2 == 0 for i in range(4) for j in range(2)])
h_big = sum(big.size_field(x_big, vacant)[:2])[sites]
J = np.empty((8, 8))
for column, site in enumerate(sites):
    response = []
    for sign in (1, -1):
        sigma = vacant.copy()
        sigma[site] = 0.1 * sign
        _, x_now = big.relax(sigma, x_big, inverse_big)
        response.append(sum(big.size_field(x_now, sigma)[:2])[sites])
    J[:, column] = (response[0] - response[1]) / 0.2
assert np.max(np.abs(J - J.T)) < 0.02 * np.max(np.abs(J))
J = (J + J.T) / 2
energies, predictions, orders, ordered = [], [], [], {}
for chosen in combinations(range(8), 4):
    occupation = -np.ones(8)
    occupation[list(chosen)] = 1
    sigma = vacant.copy()
    sigma[sites] = occupation
    energy, x_now = big.relax(sigma, x_big, inverse_big)
    energies.append(energy)
    predictions.append(occupation @ h_big
                       + 0.5 * occupation @ J @ occupation)
    order = (occupation[~is_a].mean() - occupation[is_a].mean()) / 2
    orders.append(order)
    if abs(order) == 1:
        ordered[int(order)] = (energy, x_now, sigma)
energies, predictions = np.array(energies), np.array(predictions)
orders = np.array(orders)
pair_error = np.std(energies - predictions) / np.std(energies)
assert pair_error < 0.15
D_big = (ordered[-1][0] - ordered[1][0]) / 4
assert abs(D_big - D) < 1e-5
weights = np.exp(-(energies - energies.min()) / KT)
eta_eight = np.sum(weights * orders) / weights.sum()
eta_eight_free = canonical_order(4, D, KT)
assert eta_eight > 0
couplings = []
for site in (0, 2):
    same = is_a == is_a[site]
    same[site] = False
    other = is_a != is_a[site]
    couplings.append(J[site, same].sum() - J[site, other].sum())
W = sum(couplings)
eta_mean = brentq(lambda y: y - np.tanh((D - 2 * y * W) / (4 * KT)), 0, 1)

# Vibrations and quenched random surroundings.
logdets = {}
for key, (_, x_now, sigma) in ordered.items():
    sign, logdets[key] = np.linalg.slogdet(big.hessian(x_now, sigma))
    assert sign > 0
D_vibration = KT * (logdets[-1] - logdets[1]) / 8
fields = []
for sample in range(24):
    sigma = vacant.copy()
    for layer in (1, 5, 7):
        members = [big.index(layer, i, j) for i in range(4) for j in range(2)]
        sigma[members] = rng.permutation([1] * 4 + [-1] * 4)
    _, x_now = big.relax(sigma, x_big, inverse_big)
    fields.append(sum(big.size_field(x_now, sigma)[:2])[sites])
fields = np.array(fields)
spread = np.sqrt((fields[:, is_a].var() + fields[:, ~is_a].var()) / 2)
mu = brentq(lambda m: np.tanh((m - fields) / KT).mean(),
            fields.min() - 1, fields.max() + 1)
mean_spin = np.tanh((mu - fields) / KT)
eta_random = (mean_spin[:, ~is_a].mean() - mean_spin[:, is_a].mean()) / 2

# Other omitted parts of the surface model.
free_angle = Slab(2, 1, dimer_angles=False)
_, x_angle = free_angle.relax(zero)
D_free_angle = relaxed_exchange(free_angle, x_angle)
gap_slab = Slab(2, 4, broken=((0, 0),))
_, x_gap = gap_slab.relax(np.zeros(gap_slab.n))
h_gap = sum(gap_slab.size_field(x_gap, np.zeros(gap_slab.n))[:2])
D_broken = 2 * np.mean([h_gap[gap_slab.index(3, 0, j)]
                        - h_gap[gap_slab.index(3, 1, j)] for j in range(4)])
angle_contrast = -0.25  # In softer, Ga stiffer, about their mean
D_stiffness = 2 * angle_contrast * (angle_energy[site_a]
                                    - angle_energy[site_b])

# Stacking test on explicit fcc cation positions.
points = np.array([(i, j, k) for i in range(8) for j in range(8)
                   for k in range(8) if (i + j + k) % 2 == 0])


def stacking_amplitudes(centres):
    row = (points[:, 0] - points[:, 1]) / 2
    relative = np.rint(row - centres[points[:, 2]]).astype(int)
    spin = np.where(relative % 2 == 0, -1, 1)
    return [abs(np.mean(spin * np.exp(0.5j * np.pi * (points @ q))))
            for q in np.array([(1, -1, -1), (1, -1, 1), (1, 1, 1)])]


steady = stacking_amplitudes(np.arange(8) / 2)
zigzag = stacking_amplitudes((np.arange(8) % 2) / 2)
assert np.allclose(steady, [1, 0, 0], atol=1e-12)
assert max(zigzag[:2]) < 1e-12

# One-monolayer time and an order-of-magnitude exchange barrier.
growth_um_hour, attempt = 2.0, 1e13
growth_nm_s = growth_um_hour * 1000 / 3600
layer_time = LATTICE / 20 / growth_nm_s
barrier = KT * np.log(attempt * layer_time)

show("GaP-like lattice constant", A_GAP, "angstrom", 2)
show("InP-like lattice constant", A_INP, "angstrom", 2)
show("Mean lattice constant", LATTICE, "angstrom", 2)
show("Mean cation-P bond", D_MEAN, "angstrom")
show("Half bond-length mismatch", D_HALF, "angstrom")
show("Bond constant alpha", ALPHA, "eV/angstrom^2", 2)
show("Angle constant beta", BETA, "eV/angstrom^2", 2)
show("Dimer bond constant", ALPHA_DIMER, "eV/angstrom^2", 2)
show("Dimer rest length", D_DIMER, "angstrom", 2)
show("Bulk modulus, numerical", bulk_numeric, "eV/angstrom^3")
show("Bulk modulus, formula", bulk_formula, "eV/angstrom^3")
show("Unpaired top P separation", ROW, "angstrom")
show("Relaxed dimer length", lengths[-1], "angstrom")
show("Mean bond at A", length_a, "angstrom")
show("Mean bond at B", length_b, "angstrom")
show("D from size derivative", D_linear, "eV")
show("Bond part of that D", D_bond, "eV")
show("Angle part of that D", D_angle, "eV")
show("D from relaxed exchange", D, "eV")
show("Same D in atomic units",
     D * const.e / const.physical_constants["Hartree energy"][0],
     "hartree", 6)
show("D at one tenth mismatch", D_tenth, "eV", 6)
show("D with 16 atomic layers", D_deep, "eV")
show("D without dimers", abs(D_no_dimer), "eV", 6)
show("D with 3.1-angstrom rest length", D_long, "eV")
show("Linear D in layer 6", abs(depth[6]), "eV", 6)
show("Linear D in layer 8", depth[8], "eV", 6)
show("Temperature", TEMPERATURE, "K", 0)
show("Thermal energy", KT, "eV")
show("Large-layer eta", eta)
show("Canonical eta, 4000 site pairs", eta_many)
show("Single locked-pair eta", eta_pair)
for temperature in (800, 1000):
    show(f"Large-layer eta at {temperature} K",
         np.tanh(D / (4 * K_EV * temperature)))
show("Eight-site eta, independent", eta_eight_free)
show("Eight-site eta, all energies relaxed", eta_eight)
show("Order of lowest eight-site state", orders[np.argmin(energies)])
show("Pair-model energy error / spread", pair_error)
show("Folded J along row", J[0, 1], "eV")
show("W_A + W_B", W, "eV")
show("Large-layer mean-field eta", eta_mean)
show("Random-surroundings spread of h", spread, "eV")
show("Eta in random surroundings", eta_random)
show("Vibrational change in D", D_vibration, "eV")
show("Angular stiffness contrast", angle_contrast, "", 2)
show("Stiffness-contrast change in D", D_stiffness, "eV")
show("D without dimer-angle forces", D_free_angle, "eV")
show("Linear D, one of four dimers broken", D_broken, "eV")
show("CuPt amplitude, steady phase", steady[0])
show("Other B-variant, steady phase", steady[1])
show("Largest B amplitude, zigzag phase", max(zigzag[:2]))
show("Growth rate", growth_um_hour, "micrometre/h", 1)
show("Growth rate", growth_nm_s, "nm/s")
show("Monolayer time", layer_time, "s")
print(f"Assumed attempt rate: {attempt:.1e} 1/s")
show("Barrier for one exchange per layer", barrier, "eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
GaP-like lattice constant: 5.45 angstrom
InP-like lattice constant: 5.87 angstrom
Mean lattice constant: 5.66 angstrom
Mean cation-P bond: 2.4509 angstrom
Half bond-length mismatch: 0.0909 angstrom
Bond constant alpha: 2.80 eV/angstrom^2
Angle constant beta: 0.50 eV/angstrom^2
Dimer bond constant: 4.00 eV/angstrom^2
Dimer rest length: 2.20 angstrom
Bulk modulus, numerical: 0.5241 eV/angstrom^3
Bulk modulus, formula: 0.5241 eV/angstrom^3
Unpaired top P separation: 4.0022 angstrom
Relaxed dimer length: 2.2533 angstrom
Mean bond at A: 2.4236 angstrom
Mean bond at B: 2.4753 angstrom
D from size derivative: 0.3227 eV
Bond part of that D: 0.3151 eV
Angle part of that D: 0.0076 eV
D from relaxed exchange: 0.3227 eV
Same D in atomic units: 0.011859 hartree
D at one tenth mismatch: 0.032270 eV
D with 16 atomic layers: 0.3225 eV
D without dimers: 0.000000 eV
D with 3.1-angstrom rest length: 0.1102 eV
Linear D in layer 6: 0.000000 eV
Linear D in layer 8: -0.035816 eV
Temperature: 900 K
Thermal energy: 0.0776 eV
Large-layer eta: 0.7780
Canonical eta, 4000 site pairs: 0.7781
Single locked-pair eta: 0.9693
Large-layer eta at 800 K: 0.8243
Large-layer eta at 1000 K: 0.7335
Eight-site eta, independent: 0.8938
Eight-site eta, all energies relaxed: 0.8092
Order of lowest eight-site state: 1.0000
Pair-model energy error / spread: 0.0010
Folded J along row: 0.0099 eV
W_A + W_B: 0.0325 eV
Large-layer mean-field eta: 0.7118
Random-surroundings spread of h: 0.0100 eV
Eta in random surroundings: 0.7630
Vibrational change in D: -0.0057 eV
Angular stiffness contrast: -0.25
Stiffness-contrast change in D: -0.0009 eV
D without dimer-angle forces: 0.3304 eV
Linear D, one of four dimers broken: 0.2543 eV
CuPt amplitude, steady phase: 1.0000
Other B-variant, steady phase: 0.0000
Largest B amplitude, zigzag phase: 0.0000
Growth rate: 2.0 micrometre/h
Growth rate: 0.5556 nm/s
Monolayer time: 0.5094 s
Assumed attempt rate: 1.0e+13 1/s
Barrier for one exchange per layer: 2.2692 eV
ALL CHECKS PASSED
```
